Pressure and Coverage in Ideal Dissociative Oxygen Adsorption

**The system.** Oxygen gas is in equilibrium with a surface that offers M equivalent sites. A molecule adsorbs by splitting into two atoms, each of which occupies one site:

O₂(gas) + 2 empty sites ⇌ 2 O(adsorbed).

The coverage θ is the fraction of these sites that are occupied; it is not the number of oxygen atoms per surface metal atom. A site holds at most one atom, adsorbed atoms do not interact, M is fixed, and the gas is ideal. Temperature T is held fixed when pressures are compared.

The algebra uses atomic units, so ħ = 1, and kT is an energy. Energies are measured from the bottom of the O₂ potential well, half of it per atom. On this scale an adsorbed atom at rest has energy −E_b, with E_b > 0 for binding.

**Part (a).** Find the coverage as a function of the chemical potential μ_O of an adsorbed atom.

**Answer.** A site is either empty, with statistical weight 1, or occupied, with weight λq_a. Here λ = exp(μ_O/kT), and q_a sums the Boltzmann factors of the states of one adsorbed atom. If the atom has three vibrations of quantum ω_a and no electronic degeneracy,

q_a = exp(E_b/kT) [1/(2 sinh(ω_a/2kT))]³.

The bracket is the sum of exp[−(v + ½)ω_a/kT] over v = 0, 1, 2, …, a geometric series that includes the zero-point energy.

Since the sites are independent, the coverage is the probability that one of them is occupied:

θ = λq_a/(1 + λq_a).

Then 1 − θ = 1/(1 + λq_a), and division gives the odds of occupation:

θ/(1 − θ) = λq_a.  (1)

**Part (b).** Relate μ_O to the gas pressure p, and hence find the isotherm.

**Answer.** Let gas and surface share a fixed number N of oxygen atoms. With n molecules in the gas, the surface holds N − 2n atoms. At fixed temperature, gas volume and number of sites, equilibrium minimizes the total free energy F:

dF/dn = μ_O₂ − 2μ_O = 0, so μ_O = μ_O₂/2.  (2)

The factor 2 counts the atoms delivered by one molecule.

For one molecule of mass m in volume V, the translational partition function is

V ∫ d³k/(2π)³ exp(−k²/2mkT) = V(mkT/2π)^(3/2) = V/Λ³,

with Λ = √(2π/mkT). Including the internal partition function q_int, the one-molecule sum is z = Vq_int/Λ³. For n molecules in a dilute gas the partition function is zⁿ/n!. Stirling's formula, ln n! ≈ n ln n − n, gives

F_gas = −kT(n ln z − n ln n + n).

Differentiating with respect to n gives

μ_O₂ = −kT(ln z − ln n − 1 + 1) = kT ln(n/z).

The ideal-gas law n/V = p/kT turns this into

exp(μ_O₂/kT) = pΛ³/(kT q_int).  (3)

By (2), λ is the square root of the left side of (3). Equation (1) becomes

θ/(1 − θ) = q_a √[pΛ³/(kT q_int)] = √(p/p_half),  (4)

p_half = kT q_int/(Λ³q_a²).  (5)

At p = p_half the odds are 1, so this is the pressure of half coverage. Stronger binding raises q_a and lowers p_half.

**Part (c).** Show that raising the coverage from one half to nine tenths requires an 81-fold pressure increase. Find the accompanying change in chemical potential, and discuss the approach to full coverage.

**Answer.** Squaring (4) gives

p = p_half [θ/(1 − θ)]².

At θ = 0.5 the odds are 0.5/0.5 = 1; at θ = 0.9 they are 0.9/0.1 = 9. Therefore

p(0.9)/p(0.5) = (9/1)² = 81.

The binding energy and the partition functions cancel because they are the same at both coverages. By (3), the chemical potential rises by kT ln 81 per molecule and, by (2), by half of this, kT ln 9, per atom.

Without dissociation, one molecule would occupy one site and the odds would be proportional to p. The same change of coverage would then need a factor of 9. In the dissociative case a 9-fold increase from p_half gives odds of √9 = 3, and hence θ = 3/4.

At low pressure, (4) reduces to θ ≈ √(p/p_half). Near saturation it gives 1 − θ ≈ √(p_half/p), so halving the number of empty sites takes about four times the pressure. Going from 0.9 to 0.99 raises the odds from 9 to 99 and costs a further factor (99/9)² = 121. Full coverage is not reached at any finite pressure in this model.

**Part (d).** Recover the isotherm from rates, and find how quickly a small disturbance of the coverage decays.

**Answer.** In the ideal equilibrium layer the occupations are independent, so a chosen pair of sites is empty with probability (1 − θ)² and full with probability θ². Assume that surface motion keeps the layer random during the disturbance as well, and that the pressure is held fixed. Then

dθ/dt = a(1 − θ)² − bθ²,

where a is the filling rate of an empty surface, proportional to p, and b does not depend on p. Setting the rate to zero gives [θ/(1 − θ)]² = a/b, which is proportional to p, as in (4).

For a small deviation, differentiate the right side with respect to θ and insert b = a(1 − θ)²/θ²:

−2a(1 − θ) − 2bθ = −2a(1 − θ)[1 + (1 − θ)/θ] = −2a(1 − θ)/θ.

The deviation therefore decays as exp(−t/τ), with

τ = θ/[2a(1 − θ)].  (6)

From half to nine tenths coverage, a grows 81-fold and the odds 9-fold, so τ becomes 9 times shorter.

**Part (e).** Evaluate both pressures and relaxation times for oxygen on silver at 600 K. Take as model inputs, chosen for illustration and not quoted as measurements, E_b = 0.90 eV, ω_a = 0.05 eV, an O₂ vibration quantum of 0.196 eV and a bond length of 1.21 Å. Take a sticking probability s = 10⁻⁶ on the empty surface and a site density N_s = 10¹⁵ cm⁻².

**Answer.** The thermal energy is kT = 0.05170 eV. For the site,

q_a = exp(0.90/0.05170) × [1/(2 sinh(0.05/0.1034))]³ ≈ 3.57 × 10⁷.

For the gas, q_int is a product of three factors. The electronic spin triplet gives 3. The vibration gives 1/(2 sinh(0.196/0.1034)) ≈ 0.154. The rotational levels are BJ(J + 1) with degeneracy 2J + 1. For bond length d the moment of inertia is md²/4, so B = 2/(md²) ≈ 1.8 × 10⁻⁴ eV. For two oxygen-16 nuclei only odd J occurs. Since kT is much larger than B, the sum is half the integral over all J, or kT/2B = 144.8. Thus

q_int = 3 × 144.8 × 0.1537 ≈ 66.8.

With Λ = 0.1260 Å, equation (5) gives

p_half = 0.05170 × 66.79/[0.1260³ × (3.572 × 10⁷)²] eV/Å³ ≈ 1.35 × 10⁻¹² eV/Å³.

This is 1.6 × 10⁻³ Torr (0.22 Pa). Nine tenths coverage needs 81 times as much, 0.13 Torr (18 Pa). The chemical potential rises by 0.227 eV per molecule, or 0.114 eV per atom.

An independent calculation places 4000 sites and a gas volume of 40 μm³ in a closed box and sums over all divisions of the atoms between them, without imposing (2) or (4). It gives a pressure ratio of 81.03, within 0.04% of 81.

The flux of molecules onto the surface is p/√(2πmkT), and each adsorbed molecule fills two sites, so a = 2s × flux/N_s. This is 8.2 × 10⁻⁴ s⁻¹ at half coverage pressure and 6.7 × 10⁻² s⁻¹ at the higher pressure. Equation (6) gives

τ(0.5) = 1/(2 × 8.24 × 10⁻⁴ s⁻¹) ≈ 610 s,

τ(0.9) = 9/(2 × 6.68 × 10⁻² s⁻¹) ≈ 67 s.

With these inputs, an experiment at half coverage must wait well beyond ten minutes before its reading counts as equilibrium. The times scale as 1/(s p_half); s is rough, and p_half depends exponentially on the rough E_b. They are times of the model, not of silver. These inputs fix b ≈ 8 × 10⁻⁴ s⁻¹ at 600 K, and with s independent of temperature a layer heated at 1 K/s from half coverage would desorb fastest near 700 K. Oxygen is reported to leave silver surfaces near 600 K, so real relaxation at this temperature is likely to be much faster.

**Part (f).** Each atom now has four neighbouring sites and an interaction energy w with each occupied neighbour. Estimate the pressure ratio in mean field for w = ±0.05 eV at 600 K.

**Answer.** In mean field an added atom meets 4θ occupied neighbours on average, so its energy rises by 4wθ. This multiplies q_a by exp(−4wθ/kT), and (4) becomes

[θ/(1 − θ)] exp(4wθ/kT) = √(p/p₀),

where p₀ is the value of (5) without interactions. Squaring and taking the ratio at the two coverages gives

p(0.9)/p(0.5) = 81 exp[8w(0.9 − 0.5)/kT] = 81 exp(3.2w/kT).

The uniform mean-field layer is stable at half coverage only for |w| < kT. Beyond that, mean field predicts phase separation for attraction and ordering on two sublattices for repulsion, and for attraction stronger than about 1.37kT the formula would give an unphysical ratio below 1. Here |w|/kT = 0.97, just inside the limit, so the attractive mean-field isotherm is nearly vertical at half coverage.

Repulsion of 0.05 eV gives about 1800; attraction of the same size gives about 3.7. A transfer-matrix calculation on a square-lattice strip eight sites wide, which keeps the correlations between neighbours, gives about 2250 and 5.0. Mean field has the right direction and rough size, but lies about 20% and 27% below these values. A modest interaction thus moves the factor 81 by more than an order of magnitude either way.

**Part (g).** Suppose instead that atoms do not interact, but half of the sites bind more strongly by δ = 0.05 eV and half more weakly by δ. Find the new ratio.

**Answer.** Let x = √(p/p_half), with p_half evaluated at the mean binding energy, and let u = exp(δ/kT). The average coverage is

θ = ½[xu/(1 + xu) + (x/u)/(1 + x/u)].

Over the common denominator, with c = cosh(δ/kT) = (u + 1/u)/2, this is

θ = (x² + cx)/(x² + 2cx + 1).

For θ = 0.5, cross-multiplication gives 2x² + 2cx = x² + 2cx + 1, so x = 1. For θ = 0.9 it gives 0.1x² − 0.8cx − 0.9 = 0, or x² − 8cx − 9 = 0. The positive root is

x = 4c + √(16c² + 9).

Identical sites have c = 1, which returns x = 9 and the ratio 81. Here c = 1.505, x ≈ 12.7 and the ratio x² is about 160. The weakly binding sites fill late and stretch the pressure range.

**Part (h).** Which of these results can be carried over to a real silver surface?

**Answer.** The ratio is less sensitive to the binding energy than the pressures are. Weakening E_b by 0.1 eV at both coverages multiplies both pressures by exp(0.2/0.0517) ≈ 48 and leaves their ratio at 81. An error of 0.1 eV in the rough E_b thus shifts the absolute pressures in part (e) by more than an order of magnitude. Temperature must be matched: a reading at 0.9 taken 10 K hotter than the one at 0.5 would need a further factor of 1.74, giving an apparent ratio of about 141.

The ideal-gas assumption is safe here. With a rough molecular volume of 50 Å³, molecules fill about 10⁻⁷ of the gas volume at the higher pressure.

Bulk Ag₂O can also be compared with the example. Rough formation values per oxygen atom, −0.32 eV and −6.8 × 10⁻⁴ eV/K, give a free energy at 1 bar of −0.32 + 600 × 6.8 × 10⁻⁴ ≈ 0.09 eV. Half an O₂ molecule enters per oxygen atom, so equilibrium requires ½kT ln(p/1 bar) = 0.09 eV, or roughly 2 × 10⁴ Torr. Both pressures in part (e) lie far below this, so bulk oxide is not expected at equilibrium.

That comparison does not exclude a surface oxide. Real silver surfaces can reconstruct under oxygen, which changes the number and kind of sites and breaks the fixed-M assumption. The model cannot size that effect. The factor 81 applies where both readings are taken at the same temperature, the sites stay equivalent and unchanged, and the layer has had time to equilibrate. Interactions must also be weak: by part (f), 3.2|w| must be small compared with kT. Even a repulsion of w = 0.1kT raises the ratio to about 112. At the site density of part (e) neighbouring sites are about 3.2 Å apart, and θ = 0.9 means about 0.65 oxygen atoms per Ag(111) surface atom. Parallel dipoles of only 0.5 D at that distance would repel by about 0.005 eV in free space. On a metal surface the image charges double this to about 0.01 eV, so 3.2w/kT ≈ 0.6. A real layer this dense is therefore not expected to show the factor 81.

Computed results

```
Temperature: 600 K
Thermal energy kT: 0.05170 eV
Binding energy per O atom (rough): 0.90 eV
Surface vibration quantum, three modes (rough): 0.05 eV
O2 vibration quantum (rough): 0.196 eV
O2 bond length (rough): 1.21 angstrom
O2 thermal wavelength: 0.1260 angstrom
O2 rotational partition function: 144.83 (no unit)
O2 vibrational partition function: 0.1537 (no unit)
O2 internal partition function, spin 3 included: 66.79 (no unit)
Occupied-site partition function: 3.5723e+07 (no unit)
Pressure at coverage 0.5: 1.625e-03 Torr = 2.167e-01 Pa
Pressure at coverage 0.9: 1.316e-01 Torr = 1.755e+01 Pa
Pressure ratio from isotherm: 81.000 (no unit)
Closed-box pressure at 0.5: 1.626e-03 Torr
Closed-box pressure at 0.9: 1.318e-01 Torr
Closed-box pressure ratio, 4000 sites: 81.031 (no unit)
Kinetic coverage at p_half: 0.500000 (no unit)
Kinetic coverage at 9 p_half: 0.750000 (no unit)
Kinetic coverage at 81 p_half: 0.900000 (no unit)
Chemical-potential rise per O2: 0.2272 eV
Chemical-potential rise per O: 0.1136 eV
Neighbour energy size (rough): 0.05 eV
Ratio with repulsion, transfer matrix: 2249.9 (no unit)
Ratio with repulsion, mean field: 1788.2 (no unit)
Ratio with attraction, transfer matrix: 5.03 (no unit)
Ratio with attraction, mean field: 3.67 (no unit)
Site-energy shift, plus and minus (rough): 0.05 eV
cosh(site shift/kT): 1.5052 (no unit)
Ratio with two site classes: 162.5 (no unit)
p_half factor for 10 K higher temperature: 1.741 (no unit)
p_half factor for 0.1 eV weaker binding: 47.9 (no unit)
Molecular volume for gas estimate (rough): 50 angstrom^3
Gas volume fraction at coverage 0.9: 1.06e-07 (no unit)
Gas quantum degeneracy at coverage 0.9: 4.24e-12 (no unit)
Ag2O formation enthalpy per O (rough): -0.32 eV
Ag2O formation entropy per O (rough): -6.80e-04 eV/K
Bulk-oxide equilibrium pressure (rough): 2.3e+04 Torr
Sticking probability on empty surface (rough): 1e-06 (no unit)
Site density (rough): 1e+15 cm^-2
Initial filling rate at p_half: 8.241e-04 s^-1
Initial filling rate at 81 p_half: 6.676e-02 s^-1
Relaxation time at coverage 0.5: 606.7 s
Relaxation time at coverage 0.9: 67.4 s
```
